# Faust-Henry Coefficient and the LO/TO Raman Ratio, with GaAs: a numerical check

```python
"""Faust-Henry coefficient and the LO/TO Raman intensity ratio.

Result under test, for a zincblende crystal with one polar optical mode:
    a_LO / a_TO = 1 - (wL^2 - wT^2) / (C wT^2),   C = a Z / (b K),
a = d chi_xy/d u_z at fixed field, b = d chi_xy/d E_z at fixed displacement,
Z = Born charge, K = mu wT^2 = TO force constant, wT, wL = TO, LO frequency.
C is also the ionic over the electronic part of the clamped electro-optic
effect. The test crystal is defined only by its energy W(u, E), in Gaussian
atomic units: four two-level bonds per cell, without local-field corrections.
All its responses are found by differentiation of W at high precision.
The GaAs example uses rough typical inputs, not evaluated reference data.
"""
import numpy as np
from mpmath import mp, mpf
from scipy import constants as sc

mp.dps = 50
FINE = mpf(10) ** -10      # step for derivatives of the energy
STEP = mpf(10) ** -7       # step for derivatives of the responses


def vec(*components):
    return np.array([mpf(c) for c in components], dtype=object)


def dot(p, q):
    return sum(p * q)


def close(value, expected, tol=1e-6):
    assert abs(value / expected - 1) < tol, (value, expected)


ZERO, EX, EY, EZ = vec(0, 0, 0), vec(1, 0, 0), vec(0, 1, 0), vec(0, 0, 1)
LENGTH, COVALENT, POLAR = mpf("4.6"), mpf("0.09"), mpf("0.05")
CELL = 16 * LENGTH**3 / (3 * mp.sqrt(3))
REPULSION = COVALENT**2 * LENGTH**4 / mp.sqrt(COVALENT**2 + POLAR**2)
BONDS = [vec(*t) * (LENGTH / mp.sqrt(3)) for t in
         [(1, 1, 1), (1, -1, -1), (-1, 1, -1), (-1, -1, 1)]]


def energy(u, field):
    """Cell energy: cores 3 and 5, two electrons in each of four bonds."""
    total = dot(field, u)
    for bond in BONDS:
        b = bond + u
        b2 = dot(b, b)
        hop = COVALENT * LENGTH**2 / b2
        bias = POLAR + dot(field, b) / 2
        total += -2 * mp.sqrt(hop**2 + bias**2) + REPULSION / b2**2
    return total


def polarization(u, field, q):
    return -(energy(u, field + q * FINE)
             - energy(u, field - q * FINE)) / (2 * FINE * CELL)


def force(u, field, q):
    return -(energy(u + q * FINE, field)
             - energy(u - q * FINE, field)) / (2 * FINE)


def chi(u, field, p, q):
    """Electronic susceptibility between polarizations p and q."""
    plus, minus = (p + q) * FINE, (p - q) * FINE
    return -(energy(u, field + plus) - energy(u, field + minus)
             - energy(u, field - minus)
             + energy(u, field - plus)) / (4 * FINE**2 * CELL)


def slope(function):
    return (function(STEP) - function(-STEP)) / (2 * STEP)


def newton(function):
    x = mpf(0)
    for _ in range(4):
        f0 = function(x)
        x = x - f0 * STEP / (function(x + STEP) - f0)
    return x


def lo_field(u, q):
    """Longitudinal field that makes the displacement field D vanish."""
    return q * newton(lambda s: s + 4 * mp.pi * polarization(u, q * s, q))


def relaxed_u(field, q):
    return q * newton(lambda s: force(q * s, field, q))


def invert_ratio(amplitude_ratio_squared, delta):
    """Both values of C allowed by (a_LO/a_TO)^2, delta = wL^2/wT^2 - 1."""
    s = amplitude_ratio_squared ** 0.5
    return delta / (1 - s), delta / (1 + s)


# Responses of the test crystal, and LO mode solved directly from D = 0
k_to = -slope(lambda s: force(EZ * s, ZERO, EZ))
born = CELL * slope(lambda s: polarization(EZ * s, ZERO, EZ))
eps_model = 1 + 4 * mp.pi * chi(ZERO, ZERO, EZ, EZ)
a_to = slope(lambda s: chi(EZ * s, ZERO, EX, EY))
b_eo = slope(lambda s: chi(ZERO, EZ * s, EX, EY))
c_model = a_to * born / (b_eo * k_to)
k_lo = -slope(lambda s: force(EZ * s, lo_field(EZ * s, EZ), EZ))
a_lo = slope(lambda s: chi(EZ * s, lo_field(EZ * s, EZ), EX, EY))
delta_model = k_lo / k_to - 1
close(k_lo, k_to + 4 * mp.pi * born**2 / (CELL * eps_model))
close(a_lo / a_to, 1 - delta_model / c_model)

# Clamped electro-optic effect, with the ions relaxed in a static field
b_total = slope(lambda s: chi(relaxed_u(EZ * s, EZ), EZ * s, EX, EY))
close(b_total / b_eo, 1 + c_model)

# Second harmonic of the polarization over one optical cycle
amplitude, samples = mpf(10) ** -6, 16
harmonic = mpf(0)
for k in range(samples):
    phase = 2 * mp.pi * k / samples
    drive = (EX + EY) * (amplitude * mp.cos(phase))
    harmonic += polarization(ZERO, drive, EZ) * mp.cos(2 * phase)
harmonic *= mpf(2) / samples
d_model = harmonic / (2 * amplitude**2)
close(d_model, b_eo / 4)


def inverse_eps_xy(u, field):
    axes = (EX, EY, EZ)
    eps = mp.matrix(3, 3)
    for i in range(3):
        for j in range(3):
            eps[i, j] = int(i == j) + 4 * mp.pi * chi(u, field, axes[i], axes[j])
    return (eps ** -1)[0, 1]


r_el_model = slope(lambda s: inverse_eps_xy(ZERO, EZ * s))
r_cl_model = slope(lambda s: inverse_eps_xy(relaxed_u(EZ * s, EZ), EZ * s))
close(r_el_model, -4 * (4 * mp.pi * d_model) / eps_model**2)
close(r_cl_model / r_el_model - 1, c_model)

# Backscattering from (111) and (001), from the full susceptibility
q111 = vec(1, 1, 1) / mp.sqrt(3)
t1 = vec(1, -1, 0) / mp.sqrt(2)
t2 = vec(1, 1, -2) / mp.sqrt(6)
for angle in (mpf("0.2"), mpf("0.9")):
    e = t1 * mp.cos(angle) + t2 * mp.sin(angle)
    f = t2 * mp.cos(angle) - t1 * mp.sin(angle)
    lo_par = slope(lambda s: chi(q111 * s, lo_field(q111 * s, q111), e, e))
    lo_cross = slope(lambda s: chi(q111 * s, lo_field(q111 * s, q111), e, f))
    to_par = sum(slope(lambda s: chi(t * s, ZERO, e, e))**2 for t in (t1, t2))
    to_cross = sum(slope(lambda s: chi(t * s, ZERO, e, f))**2 for t in (t1, t2))
    close(lo_par**2, a_lo**2 / 3)
    close(to_par, 2 * a_to**2 / 3)
    close(to_cross, 2 * a_to**2 / 3)
    assert abs(lo_cross / a_lo) < 1e-6
    close(invert_ratio(2 * lo_par**2 / to_par, delta_model)[0], c_model)
for p, q in ((EX, EX), (EX, EY), (EY, EY)):
    for t in (EX, EY):
        assert abs(slope(lambda s: chi(t * s, ZERO, p, q)) / a_to) < 1e-6


def chi_optical(u, field, photon):
    """Two-level xy susceptibility at photon energy in hartree."""
    total = mpf(0)
    for bond in BONDS:
        b = bond + u
        hop = COVALENT * LENGTH**2 / dot(b, b)
        half_gap = mp.sqrt(hop**2 + (POLAR + dot(field, b) / 2)**2)
        total += (2 * b[0] * b[1] * hop**2
                  / (half_gap * (4 * half_gap**2 - photon**2)))
    return total / CELL


def a_over_b(photon):
    return (slope(lambda s: chi_optical(EZ * s, ZERO, photon))
            / slope(lambda s: chi_optical(ZERO, EZ * s, photon)))


close(slope(lambda s: chi_optical(EZ * s, ZERO, 0)), a_to)
close(slope(lambda s: chi_optical(ZERO, EZ * s, 0)), b_eo)

# GaAs example: rough typical inputs; frequencies in cm^-1
w_to, w_lo, temperature, laser_nm = 270.0, 290.0, 300.0, 1064.0
index, r_clamped, d_shg = 3.3, 1.5, 100.0
reading = 0.75             # assumed (111) area ratio, not a measurement
thermal = sc.k * temperature / (sc.h * sc.c * 100)
laser = 1e7 / laser_nm
photon_ev = sc.h * sc.c / (laser_nm * 1e-9 * sc.e)


def bose_plus_one(w):
    return 1 / (1 - np.exp(-w / thermal))


# Thermal Stokes weight of the LO oscillator, diagonalized in the TO basis
size = 120
ladder = np.diag(np.sqrt(np.arange(1.0, size)), 1)
x = (ladder + ladder.T) / np.sqrt(2 * w_to)
hamiltonian = (np.diag(w_to * (np.arange(size) + 0.5))
               + 0.5 * (w_lo**2 - w_to**2) * x @ x)
levels, states = np.linalg.eigh(hamiltonian)
weights = np.exp(-(levels - levels[0]) / thermal)
weights /= weights.sum()
x_squared = (states.T @ x @ states)**2
stokes = np.sum(np.tril(x_squared, -1) @ weights)
close(stokes, bose_plus_one(w_lo) / (2 * w_lo), 1e-8)


def kinematic(w_l):
    return (((laser - w_l) / (laser - w_to))**3 * w_to / w_l
            * bose_plus_one(w_l) / bose_plus_one(w_to))


def ratio_111(c, w_l=w_lo):
    delta = (w_l / w_to)**2 - 1
    return 0.5 * kinematic(w_l) * (1 - delta / c)**2


def c_from_reading(value, w_l=w_lo):
    delta = (w_l / w_to)**2 - 1
    return invert_ratio(2 * value / kinematic(w_l), delta)


r_el = 4 * d_shg / index**4
c_gaas = r_clamped / r_el - 1
c_opposite = -r_clamped / r_el - 1
c_low_d = r_clamped / (4 * 80.0 / index**4) - 1
c_high_d = r_clamped / (4 * 120.0 / index**4) - 1
delta_gaas = (w_lo / w_to)**2 - 1
c_raman, c_other = c_from_reading(reading)
for root in (c_raman, c_other):
    close(ratio_111(root), reading, 1e-10)

# Free carriers: lattice and plasma oscillations coupled by their field
mass, eps_inf = 0.07, index**2


def upper_coupled_mode(density_cm3):
    plasma = np.sqrt(density_cm3 * 1e6 * sc.e**2
                     / (sc.epsilon_0 * eps_inf * mass * sc.m_e))
    plasma /= 2 * np.pi * sc.c * 100
    split = np.sqrt(w_lo**2 - w_to**2)
    matrix = np.array([[w_lo**2, -split * plasma],
                       [-split * plasma, plasma**2]])
    squares, modes = np.linalg.eigh(matrix)
    w, v = np.sqrt(squares[1]), modes[:, 1]
    raman = v[0] - split * (split * v[0] - plasma * v[1]) / (c_gaas * w_to**2)
    close(raman, v[0] * (1 + (w_to**2 - w**2) / (c_gaas * w_to**2)), 1e-8)
    bare = 1 - delta_gaas / c_gaas
    relative = ((raman / bare)**2 * w_lo / w
                * bose_plus_one(w) / bose_plus_one(w_lo))
    return plasma, w, relative


# Retarded TO mode at the backscattering wavevector
k_light = index * (2 * laser - w_to)
linear = eps_inf * w_lo**2 + k_light**2
root = np.sqrt(linear**2 - 4 * eps_inf * k_light**2 * w_to**2)
w_polariton = np.sqrt(2 * k_light**2 * w_to**2 / (linear + root))
close(eps_inf * (w_lo**2 - w_polariton**2) * w_polariton**2,
      k_light**2 * (w_to**2 - w_polariton**2), 1e-4)

photoelastic, piezo, gap_ev = 0.07, 2.7, 1.4
strain_r = photoelastic * piezo
hartree_ev = sc.physical_constants["Hartree energy in eV"][0]
dispersion = a_over_b(mpf(photon_ev / hartree_ev)) / a_over_b(mpf(0))


def show(label, value, digits, unit=""):
    print(f"{label}: {float(value):.{digits}f} {unit}".rstrip())


print("TEST CRYSTAL (two-level bonds, not GaAs)")
show("bond length", LENGTH, 1, "bohr")
show("covalent energy", COVALENT, 2, "hartree")
show("polar energy", POLAR, 2, "hartree")
show("Born charge", born, 4, "e")
show("high-frequency dielectric constant", eps_model, 4)
show("TO force constant", k_to, 6, "hartree/bohr^2")
show("LO force constant from D=0", k_lo, 6, "hartree/bohr^2")
show("C from a, b, Z, K", c_model, 5)
show("LO/TO amplitude ratio, direct", a_lo / a_to, 5)
show("LO/TO amplitude ratio, formula", 1 - delta_model / c_model, 5)
show("clamped/electronic r, direct", r_cl_model / r_el_model, 5)
print("GaAs, ROUGH INPUTS")
show("TO frequency", w_to, 0, "cm^-1")
show("LO frequency", w_lo, 0, "cm^-1")
show("temperature", temperature, 0, "K")
show("laser wavelength", laser_nm, 0, "nm")
show("refractive index", index, 1)
show("clamped |r|", r_clamped, 1, "pm/V")
show("second-harmonic |d|", d_shg, 0, "pm/V")
print("GaAs, RESULTS")
show("electronic |r|", r_el, 3, "pm/V")
show("C, same signs of r", c_gaas, 3)
show("C, opposite signs of r", c_opposite, 3)
show("C if |d| = 80 pm/V", c_low_d, 3)
show("C if |d| = 120 pm/V", c_high_d, 3)
show("wL^2/wT^2 - 1", delta_gaas, 4)
show("LO/TO amplitude ratio", 1 - delta_gaas / c_gaas, 4)
show("Bose factor ratio LO/TO", bose_plus_one(w_lo) / bose_plus_one(w_to), 4)
show("scattered-frequency factor", ((laser - w_lo) / (laser - w_to))**3, 4)
show("full kinematic factor", kinematic(w_lo), 4)
show("(111) LO/TO ratio without electro-optic term", kinematic(w_lo) / 2, 3)
show("(111) LO/TO ratio with it", ratio_111(c_gaas), 3)
show("(111) LO/TO ratio, opposite signs of r", ratio_111(c_opposite), 3)
print("RAMAN INVERSION, ASSUMED READING")
show("assumed (111) LO/TO ratio", reading, 2)
show("C, negative root", c_raman, 3)
show("C, positive root", c_other, 3)
show("C if reading 5% lower", c_from_reading(0.95 * reading)[0], 3)
show("C if reading 5% higher", c_from_reading(1.05 * reading)[0], 3)
show("C if LO at 295 cm^-1", c_from_reading(reading, 295.0)[0], 3)
print("NEGLECTED EFFECTS (rough: mass 0.07 m_e, gap 1.4 eV)")
for density in (1e16, 1e17):
    plasma, w_plus, relative = upper_coupled_mode(density)
    print(f"carriers {density:.0e} cm^-3: plasma {plasma:.1f} cm^-1, "
          f"upper mode {w_plus:.2f} cm^-1, intensity/LO {relative:.3f}")
print(f"strain part of r (p {photoelastic}, piezo {piezo} pm/V): "
      f"{strain_r:.2f} pm/V")
show("shift of C if strain part left in r", strain_r / r_el, 3)
show("retardation shift of TO", w_to - w_polariton, 4, "cm^-1")
show("laser photon energy", photon_ev, 3, "eV")
show("C(laser)/C(static), bond model", dispersion, 3)
show("lowest-gap factor 1/(1-(photon/gap)^2)",
     1 / (1 - (photon_ev / gap_ev)**2), 2)
print("ALL CHECKS PASSED")
```

Output:

```
TEST CRYSTAL (two-level bonds, not GaAs)
bond length: 4.6 bohr
covalent energy: 0.09 hartree
polar energy: 0.05 hartree
Born charge: 1.9322 e
high-frequency dielectric constant: 5.3898
TO force constant: 0.030306 hartree/bohr^2
LO force constant from D=0: 0.059347 hartree/bohr^2
C from a, b, Z, K: -0.24908
LO/TO amplitude ratio, direct: 4.84730
LO/TO amplitude ratio, formula: 4.84730
clamped/electronic r, direct: 0.75092
GaAs, ROUGH INPUTS
TO frequency: 270 cm^-1
LO frequency: 290 cm^-1
temperature: 300 K
laser wavelength: 1064 nm
refractive index: 3.3
clamped |r|: 1.5 pm/V
second-harmonic |d|: 100 pm/V
GaAs, RESULTS
electronic |r|: 3.373 pm/V
C, same signs of r: -0.555
C, opposite signs of r: -1.445
C if |d| = 80 pm/V: -0.444
C if |d| = 120 pm/V: -0.629
wL^2/wT^2 - 1: 0.1536
LO/TO amplitude ratio: 1.2767
Bose factor ratio LO/TO: 0.9666
scattered-frequency factor: 0.9934
full kinematic factor: 0.8941
(111) LO/TO ratio without electro-optic term: 0.447
(111) LO/TO ratio with it: 0.729
(111) LO/TO ratio, opposite signs of r: 0.547
RAMAN INVERSION, ASSUMED READING
assumed (111) LO/TO ratio: 0.75
C, negative root: -0.520
C, positive root: 0.067
C if reading 5% lower: -0.585
C if reading 5% higher: -0.469
C if LO at 295 cm^-1: -0.620
NEGLECTED EFFECTS (rough: mass 0.07 m_e, gap 1.4 eV)
carriers 1e+16 cm^-3: plasma 34.3 cm^-1, upper mode 290.27 cm^-1, intensity/LO 1.003
carriers 1e+17 cm^-3: plasma 108.5 cm^-1, upper mode 293.05 cm^-1, intensity/LO 1.029
strain part of r (p 0.07, piezo 2.7 pm/V): 0.19 pm/V
shift of C if strain part left in r: 0.056
retardation shift of TO: 0.0044 cm^-1
laser photon energy: 1.165 eV
C(laser)/C(static), bond model: 1.200
lowest-gap factor 1/(1-(photon/gap)^2): 3.25
ALL CHECKS PASSED
```
